# Fang-Howard Electron-Electron Form Factor and Its Leading Finite-Thickness Correction

## Problem

Electrons in the lowest subband of a silicon inversion layer occupy $z>0$ with the Fang-Howard wavefunction

$$
\psi(z)=\sqrt{\frac{b^3}{2}}\;z\,e^{-bz/2},\qquad n(z)=|\psi(z)|^2=\frac{b^3}{2}z^2e^{-bz},
$$

where $b$ is a variational parameter. All space, including the gate side $z<0$, is first given the permittivity $\varepsilon$ of silicon.

(a) Find the bare interaction $V(q)$ between two electrons that exchange an in-plane wavevector $q$ and stay in this subband. Write it as the interaction of an infinitely thin layer times a form factor $F(q)$, and evaluate $F$ in closed form.

(b) Show that the leading fractional reduction caused by the layer's thickness is $15q/(8b)$, and bound the error of this law. Find the opposite limit, $q\gg b$.

(c) Determine $b$ by minimizing the energy per electron for inversion density $N_s$ and depletion density $N_{\rm dep}$.

(d) Evaluate the results for a silicon (100) channel with $N_s=5\times10^{12}$ cm⁻², $N_{\rm dep}=1\times10^{12}$ cm⁻², mass $m_z=0.92\,m_e$ normal to the interface and relative permittivity 11.7. Where does the linear law fail?

(e) The real channel lies under 0.8 nm of SiO₂, 2 nm of HfO₂ and a metal gate, at 300 K. Estimate how far the neglected effects move the answer.

## Solution

### (a) The form factor

SI units are used and $\varepsilon$ is the absolute permittivity. Place a sheet of charge at $z'$, with in-plane variation $e^{i\mathbf q\cdot\mathbf r}$ and amplitude $e$. Its potential obeys

$$
\varepsilon\left(\frac{d^2}{dz^2}-q^2\right)\phi(z)=-e\,\delta(z-z').
$$

Away from the sheet the decaying solution is $\phi=Ce^{-q|z-z'|}$. Its slope jumps by $-2qC$ at $z'$, and the equation requires a jump of $-e/\varepsilon$. Hence $C=e/(2\varepsilon q)$. The interaction energy of two like charges is $e\phi$. Since both electrons stay in the subband, it is averaged over both densities:

$$
V(q)=\frac{e^2}{2\varepsilon q}F(q),\qquad
F(q)=\int_0^\infty\!\!\int_0^\infty n(z)\,n(z')\,e^{-q|z-z'|}\,dz\,dz'.
$$

The exponential depends on the separation alone, so it is enough to know how separations are distributed. Let $u=b|z-z'|$, and let $s$ be $b$ times the smaller depth. In these variables the density is $s^2e^{-s}/2$. Either electron may be the deeper one, which gives a factor 2:

$$
P(u)=2\int_0^\infty \frac{s^2e^{-s}}{2}\,\frac{(s+u)^2e^{-s-u}}{2}\,ds
=\frac{e^{-u}}{2}\int_0^\infty\left(s^4+2us^3+u^2s^2\right)e^{-2s}\,ds .
$$

With $\int_0^\infty s^ke^{-2s}ds=k!/2^{k+1}$, the three terms are $3/4$, $2u\cdot3/8=3u/4$ and $u^2/4$. Therefore

$$
P(u)=\frac{e^{-u}}{8}\left(3+3u+u^2\right).
$$

Its integral is $(3+3+2)/8=1$, as a probability density requires.

Now set $x=q/b$, so that $q|z-z'|=xu$. Using $\int_0^\infty u^ke^{-(1+x)u}du=k!/(1+x)^{k+1}$,

$$
F=\int_0^\infty P(u)e^{-xu}du
=\frac18\left[\frac{3}{1+x}+\frac{3}{(1+x)^2}+\frac{2}{(1+x)^3}\right].
$$

Over the common denominator the numerator is $3(1+2x+x^2)+3(1+x)+2=8+9x+3x^2$, so

$$
\boxed{F(q)=\frac{8+9x+3x^2}{8(1+x)^3},\qquad x=\frac qb.}
$$

### (b) The two limits

The first two moments of the separation follow from $P$:

$$
\langle u\rangle=\frac{3\cdot1!+3\cdot2!+3!}{8}=\frac{15}{8},\qquad
\langle u^2\rangle=\frac{3\cdot2!+3\cdot3!+4!}{8}=6 .
$$

For $t\ge0$ the exponential satisfies $1-t\le e^{-t}\le1-t+t^2/2$. Put $t=xu$ and average over $P$:

$$
1-\frac{15}{8}x\;\le\;F\;\le\;1-\frac{15}{8}x+3x^2 .
$$

The error of the linear law for $F$ thus lies between 0 and $3x^2$. Consequently

$$
\boxed{1-F(q)=\frac{15}{8}\frac qb+O\!\left(\frac{q^2}{b^2}\right).}
$$

The length $15/(8b)$ is the mean separation of two electrons along $z$. At long wavelength the fractional weakening of the interaction is, to leading order, $q$ times this length. Direct double quadrature of the definition at $x=0.002$ and $0.004$, extrapolated to $x=0$, gives a slope of 1.87497, against $15/8=1.875$.

Subtracting the closed form from 1 gives the full reduction. The numerator is $8(1+3x+3x^2+x^3)-(8+9x+3x^2)$, hence

$$
1-F=\frac{x(15+21x+8x^2)}{8(1+x)^3}
=\frac{15x}{8}-3x^2+\dots
=\frac{15x}{8}\left(1-\frac{8x}{5}+\dots\right).
$$

To leading order the linear law overstates the reduction by the fraction $8x/5$.

For $q\gg b$ the highest powers give $F\to3/(8x)=3b/(8q)$, and

$$
V(q)\to\frac{3e^2b}{16\,\varepsilon q^2}.
$$

This is the three-dimensional Coulomb interaction $e^2/(\varepsilon q^2)$ times $\int n^2dz=(b^6/4)\,4!/(2b)^5=3b/16$. At wavelengths much shorter than the layer thickness, the electrons interact as in a bulk medium, weighted by the chance of being at equal depth.

### (c) The decay parameter

Let $A=\hbar^2/(2m_z)$. The derivative is $\psi'=\sqrt{b^3/2}\,(1-bz/2)e^{-bz/2}$, so the kinetic energy is

$$
A\int_0^\infty|\psi'|^2dz=\frac{Ab^3}{2}\left[\frac1b-b\,\frac1{b^2}+\frac{b^2}{4}\,\frac{2}{b^3}\right]=\frac{Ab^2}{4}.
$$

The depletion layer is taken as much thicker than the channel. Its field is then uniform there and gives the potential energy $e^2N_{\rm dep}z/\varepsilon$. With $\langle z\rangle=3/b$ this contributes $3e^2N_{\rm dep}/(\varepsilon b)$.

The other inversion electrons act through the field of the charge deeper than $z$. Integrating that field from the interface gives the potential energy $(e^2N_s/\varepsilon)\int\min(z,z')\,n(z')\,dz'$. Since $\min(z,z')=(z+z'-|z-z'|)/2$, its average needs

$$
\langle\min(z,z')\rangle=\frac12\left(\frac6b-\frac{15}{8b}\right)=\frac{33}{16b}.
$$

In the total energy each pair counts once, so a factor $1/2$ enters and the contribution is $33e^2N_s/(32\varepsilon b)$. This equals $(3e^2/\varepsilon b)(11N_s/32)$, and the energy per electron is

$$
E(b)=\frac{Ab^2}{4}+\frac{3e^2N^*}{\varepsilon b},\qquad N^*=N_{\rm dep}+\frac{11}{32}N_s .
$$

Setting $dE/db=Ab/2-3e^2N^*/(\varepsilon b^2)$ to zero gives

$$
b^3=\frac{6e^2N^*}{\varepsilon A},\qquad E_{\min}=\frac34Ab^2 .
$$

This is a mean-field (Hartree) result, without exchange or correlation. The coefficient $11/32$ comes from the same mean separation, $15/(8b)$, that governs the interaction at small $q$.

### (d) Numbers for the channel

Here $A=0.04141$ eV nm² and $e^2/\varepsilon=1.5466$ eV nm. The effective density is $N^*=2.7188\times10^{12}$ cm⁻² $=0.027188$ nm⁻². Thus

$$
b=\left(\frac{6\times1.5466\times0.027188}{0.04141}\right)^{1/3}\text{nm}^{-1}=1.826\ \text{nm}^{-1}.
$$

The mean depth is $3/b=1.64$ nm and the mean separation is $15/(8b)=1.03$ nm.

At $q=0.1$ nm⁻¹, $x=0.0548$. The linear law gives a reduction of $0.1\times1.0266=0.103$, while the closed form gives 0.094. The bare interaction is therefore 9.4% weaker than in a thin layer.

A natural upper scale for $q$ is $2k_F$, the largest wavevector joining two points of the zero-temperature Fermi circle. With two spins and two valleys, $N_s=4k_F^2/(4\pi)$, so $k_F=\sqrt{\pi N_s}$ and $2k_F=0.793$ nm⁻¹.

| $q$ (nm⁻¹) | $F$ | $1-F$ | $15q/(8b)$ |
|---:|---:|---:|---:|
| 0.05 | 0.951 | 0.049 | 0.051 |
| 0.10 | 0.906 | 0.094 | 0.103 |
| 0.20 | 0.826 | 0.174 | 0.205 |
| 0.40 | 0.698 | 0.302 | 0.411 |
| 0.793 | 0.529 | 0.471 | 0.814 |

The linear law overstates the reduction by 10% of its true value at $q=0.113$ nm⁻¹, where $q/b=0.062$. At $2k_F$ it predicts 0.81 instead of 0.47. For wavevectors of that size the closed form is needed.

### (e) What the real gate stack changes

**Polarization of the stack.** Let the relative permittivities be $\kappa_s=11.7$ for silicon, $\kappa_1=3.9$ for SiO₂ and $\kappa_2=20$ for HfO₂, with oxide thicknesses $t_1=0.8$ nm and $t_2=2$ nm. The potential vanishes at the metal, so in HfO₂ it varies as $\sinh$ of $q$ times the distance from the metal. The ratio $\kappa\phi'/(q\phi)$ is continuous across each interface. At the boundary between HfO₂ and SiO₂ it is $K=\kappa_2\coth(qt_2)$. In SiO₂, at distance $s$ from the HfO₂, $\phi\propto\cosh qs+(K/\kappa_1)\sinh qs$. At the silicon surface the ratio is therefore

$$
S=\kappa_1\frac{K+\kappa_1\tanh(qt_1)}{\kappa_1+K\tanh(qt_1)} .
$$

In silicon, a source deeper in the channel sends $e^{qz}$ toward the interface and receives a reflected part $Re^{-qz}$. Matching gives $\kappa_s(1-R)/(1+R)=S$, or $R=(\kappa_s-S)/(\kappa_s+S)$. The reflected interaction carries $e^{-q(z+z')}$. Since $\int n\,e^{-qz}dz=[b/(b+q)]^3$, the form factor is replaced by

$$
F_{\rm stack}(q)=F(q)+R(q)\left(\frac{b}{b+q}\right)^6 .
$$

Here $b$ keeps its value from (c). The energy of each electron in its own reflected field, which would lower $b$ by about 3% and change $F_{\rm stack}$ at $q=0.1$ nm⁻¹ by about 0.001, is left out.

At $q=0.1$ nm⁻¹, $R=-0.477$ and the added term is $-0.347$, leaving $F_{\rm stack}=0.559$. The added term is almost four times the thickness reduction of 0.094. At $q=0.4$ nm⁻¹ the sign has changed: the added term is $+0.036$ and the total is 0.734.

The long-wavelength limit is altered in kind. As $q\to0$, $1/S\to q\,(t_1/\kappa_1+t_2/\kappa_2)$ and $R\to-1+2\kappa_s/S$. The constant terms cancel, and first order in $q$ leaves

$$
F_{\rm stack}\to q\left[\frac{33}{8b}+2\kappa_s\left(\frac{t_1}{\kappa_1}+\frac{t_2}{\kappa_2}\right)\right].
$$

The coefficient $33/8$ is $6-15/8$. The metal makes $V(0)$ finite, so the law $1-15q/(8b)$ belongs to the uniform dielectric and not to the whole stack. The static permittivities used here also omit the frequency dependence of the oxide's response.

**Shape of the wavefunction.** A numerical one-subband Hartree solution, with the same densities and uniform dielectric, has an energy of 100.9 meV per electron. The Fang-Howard value is 103.6 meV, higher by 2.6%. The mean separation is more sensitive: 0.84 nm in the Hartree solution against 1.03 nm, so the Fang-Howard value is 23% too large relative to Hartree. At $q=0.1$ nm⁻¹ the reduction falls from 0.094 to 0.078. A good variational energy does not guarantee an equally good form factor.

**Temperature and valleys.** At 300 K, $k_BT=25.9$ meV is close to the zero-temperature Fermi energy of 31.5 meV. A Hartree calculation with thermal occupation puts 62% of the electrons in the lowest subband and 30% in the four valleys whose mass along $z$ is light, $0.19\,m_e$. The mean separation over the total density is then 1.49 nm, and the reduction at $q=0.1$ nm⁻¹ is 0.130. These two values assume a uniform depletion field; its curvature over a depletion width of about 110 nm raises them to about 1.52 nm and 0.132. The reduction is an average over the whole population; each pair of subbands has its own form factor.

**Penetration into the oxide.** With a 3.1 eV barrier and an oxide mass of $0.5\,m_e$, in the one-subband Hartree potential, 0.08% of the density lies in the oxide. With that potential held fixed, the mean separation changes from 0.84 to 0.81 nm, about 3%. This overstates the effect: the field at an electron depends only on the charge deeper than it, so in a self-consistent solution the field shifts along with the layer and the change almost vanishes, to about 0.1%.

**Screening.** In static linear response at long wavelength, a potential energy $W$ changes the density by $-(dN_s/d\mu)W$, where $\mu$ is the chemical potential. If all subbands are given the same $F$, then $W=V-V(dN_s/d\mu)W$, and

$$
W=\frac{V}{1+q_sF/q},\qquad q_s=\frac{e^2}{2\varepsilon}\frac{dN_s}{d\mu}.
$$

Let $W_0$ be the value for a thin layer, $F=1$. Substitution gives

$$
1-\frac{W}{W_0}=1-\frac{F(1+q_s/q)}{1+q_sF/q}=\frac{1-F}{1+q_sF/q}.
$$

With $q_s=1.20$ nm⁻¹ at 300 K and $q=0.1$ nm⁻¹, the divisor is 11.9. Within this common-$F$ model, the 9.4% reduction of the bare interaction becomes 0.8% in the screened one. A thicker layer interacts less strongly but also screens less strongly. The 0.8% is not a prediction for individual subbands. At 300 K several are occupied, and their form factors differ. Screening leaves only about 8% of the bare interaction, so a difference of 0.02 between form factors can change the screened interaction of a particular pair of subbands by up to roughly a quarter, in either direction. The change is smaller for subbands that hold much of the population, because they screen part of it themselves. The actual differences are larger than 0.02: in the 300 K Hartree solution the form factors of the main subband pairs at $q=0.1$ nm⁻¹ range from about 0.83 to 0.93. Resolved by subband, the screened interaction within the lowest subband is then roughly 20% stronger than $W_0$, and that between the lowest heavy-mass and lowest light-mass subbands roughly 20% weaker. For an individual pair the common-$F$ figure gives neither the size nor, in general, the sign. The estimate also keeps the uniform dielectric and does not apply at $q$ near $2k_F$.

**Comparison with a device.** The inversion density, thicknesses and permittivities are rough typical values for a planar high-k transistor in strong inversion. The depletion density corresponds to a uniform channel doping of about $10^{17}$ cm⁻³. Heavier doping, common in short-channel bulk devices, raises $N_{\rm dep}$ and $b$ and so makes the thickness reduction smaller. The field $e(N_s+N_{\rm dep})$ divided by the permittivity is 2.8 MV/cm in SiO₂, below its rough breakdown scale of 10 MV/cm, and 0.54 MV/cm in HfO₂. Of the changes estimated here for the bare interaction at $q=0.1$ nm⁻¹, the largest comes from giving up the uniform dielectric, which lowers the form factor from 0.91 to 0.56. In fins and nanosheets a second interface confines the electrons, and the Fang-Howard density, which extends to infinite depth, needs replacing unless the body is thick enough to keep the electron layers at its two faces well separated. The values used here are collected in the numerical output.

## Calculated quantities

```
Largest quadrature error in F: 2.2e-16
Slope of 1-F at small q/b, from quadrature: 1.87497
Inversion density: 5.00e+12 cm^-2
Depletion density: 1.00e+12 cm^-2
Relative permittivity Si, SiO2, HfO2: 11.7, 3.9, 20.0
Thickness SiO2, HfO2: 0.8, 2.0 nm
Masses heavy, light, oxide: 0.92, 0.19, 0.5 m_e
Oxide barrier: 3.1 eV; temperature: 300 K
hbar^2/(2 m_z): 0.04141 eV nm^2
e^2/eps in silicon: 1.5466 eV nm
N_dep + 11 N_s/32: 2.7188e+12 cm^-2
b from formula: 1.8264 nm^-1; from minimization: 1.8263 nm^-1
Mean depth 3/b: 1.643 nm
Mean separation 15/(8b): 1.0266 nm
2 k_F at 0 K, two valleys: 0.7927 nm^-1
Fermi energy at 0 K: 31.5 meV; kT: 25.9 meV
q=0.0500 nm^-1: q/b=0.0274, F=0.9508, 1-F=0.0492, linear=0.0513
q=0.1000 nm^-1: q/b=0.0548, F=0.9057, 1-F=0.0943, linear=0.1027
q=0.2000 nm^-1: q/b=0.1095, F=0.8257, 1-F=0.1743, linear=0.2053
q=0.4000 nm^-1: q/b=0.2190, F=0.6980, 1-F=0.3020, linear=0.4107
q=0.7927 nm^-1: q/b=0.4340, F=0.5286, 1-F=0.4714, linear=0.8138
Linear reduction 10% too large at q/b=0.0620, q=0.1132 nm^-1
Stack at q=0.1 nm^-1: R=-0.4773, image term=-0.3466, total=0.5591
Stack at q=0.4 nm^-1: R=0.1175, image term=0.0358, total=0.7338
Energy per electron, Fang-Howard: 103.60 meV
Energy per electron, one-subband Hartree: 100.94 meV
Mean separation, one-subband Hartree: 0.8368 nm
1-F at q=0.1 nm^-1, one-subband Hartree: 0.0782
Share in lowest subband at 300 K: 62.1 %
Share in four light-m_z valleys: 30.3 %
Mean separation, all subbands at 300 K: 1.4879 nm
1-F at q=0.1 nm^-1, all-subband density: 0.1298
Probability in oxide: 0.083 %
Mean separation with oxide penetration: 0.8135 nm
Screening wavevector at 300 K: 1.199 nm^-1
Screening divisor 1+q_s F/q at q=0.1 nm^-1: 11.86
Screened interaction, thick/thin layer ratio at q=0.1 nm^-1: 0.9920
Field in SiO2: 2.78 MV/cm
Field in HfO2: 0.54 MV/cm
```
